Question: Upper bound on the failure rate of 77 SiC MOSFETs with one failure

I ran 77 SiC MOSFETs under gate bias for 1000 h. The stop time was fixed beforehand. One device failed and was replaced at once by a fresh one from the same population. I take the failure rate λ under the test conditions to be constant and the devices to be independent. What is the upper bound on λ at 90 percent confidence, and which chi-square percentile gives it? What changes if the test stops at a failure, or if nothing fails?

Answer

The bound is λ_U = 5.05 × 10⁻⁵ per hour. It uses the percentile at C itself, with 4 degrees of freedom.

Conventions: C is the confidence as a fraction, here 0.9. r is the number of failures. T is the total device time, summed over all devices. χ²(p; ν) is the value that a chi-square variable with ν degrees of freedom stays below with probability p.

Because of the replacement, 77 devices are running at every moment, so

T = 77 × 1000 h = 77000 h.

WRONG ATTEMPT (it ends in a wrong bound)

(a) The test ran to a fixed time with r = 1, so ν = 2r + 2 = 4.

(b) Confidence C leaves a probability 1 − C = 0.1 outside. Half of it belongs to each tail, so the upper percentile is p = 1 − (1 − C)/2 = 0.95.

(c) λ_wrong = χ²(0.95; 4)/(2T) = 9.49/(2T) = 6.16 × 10⁻⁵ per hour.

The symptom

Put the claimed bound back into the test. With a constant rate and immediate replacement, the number of failures N is a Poisson variable with mean m = λT. At λ_wrong the mean is m = 4.74, and

P(N ≤ 1) = (1 + m) e^(−m) = 0.050.

An upper bound at confidence C should sit at the rate where so few failures have probability 1 − C = 0.1. The attempt has reached half of that. Its number is the upper bound for confidence 0.95, not for 0.9.

The faulty line

It is line (b). The statement "λ is at most λ_U" can be false in one way: λ lies above λ_U. There is no second tail to pay for, so the whole allowance 1 − C belongs to this one error. Halving it is the step for an interval with two ends.

The mended derivation

Step 1: the probability of few failures. For a Poisson count with mean m,

Q_r(m) = P(N ≤ r) = e^(−m) [1 + m + m²/2! + … + m^r/r!].

On differentiating, all terms cancel in pairs except the last:

dQ_r/dm = −e^(−m) m^r/r!.

So Q_r falls steadily from 1 at m = 0 towards 0 as m → ∞. For 0 < C < 1 there is one value m_r with Q_r(m_r) = 1 − C. Define λ_U = m_r/T.

Step 2: why this has confidence C. Let λ be the true rate. A count r gives a bound that is too low when m_r < λT. Since Q_r falls with m, this means Q_r(λT) < 1 − C. At fixed m, Q_r grows with r, so the counts that mislead are 0, 1, …, s up to some largest s, if there are any. The probability of getting one of them is Q_s(λT), which is below 1 − C. Hence λ ≤ λ_U holds with probability at least C, whatever λ is.

Step 3: the chi-square form. With ν = 2r + 2 the chi-square density is

f(x) = x^r e^(−x/2) / (2^(r+1) r!).

Let G(m) be the probability that this variable exceeds 2m. Then

dG/dm = −2 f(2m) = −e^(−m) m^r/r!.

This is the derivative of Q_r, and both functions equal 1 at m = 0, so G = Q_r. The condition Q_r(m_r) = 1 − C therefore says that the variable exceeds 2m_r with probability 1 − C, which makes 2m_r = χ²(C; 2r + 2). The result for a test stopped at a fixed time is

λ_U = χ²(C; 2r + 2)/(2T).

Step 4: your test. For r = 1 the condition reads (1 + m) e^(−m) = 0.1. Its root is m = 3.89, so χ²(0.9; 4) = 7.78 and

λ_U = 7.78/(2 × 77000 h) = 5.05 × 10⁻⁵ per hour.

Size of the error

λ_wrong/λ_U = 4.74/3.89 = 1.22

The slip puts the bound 22.0 percent too high. Equivalently, with one failure, the wrong percentile would demand 9.39 × 10⁴ device hours to show the rate that your 77000 device hours already show.

The error depends on C. At C = 0.6 with one failure, the right mean is 2.02 and the halved tail gives 2.99, a ratio of 1.48. The relative error is larger there than at C = 0.9.

If the test stops at a failure

Now r ≥ 1 is fixed beforehand and T is random: it is the device time accumulated when failure number r occurs. That time exceeds a value τ when at most r − 1 failures have occurred by τ, so

P(T > τ) = Q_(r−1)(λτ).

By step 3, with r replaced by r − 1, the quantity 2λT is a chi-square variable with 2r degrees of freedom. It stays below χ²(C; 2r) with probability C. Solving that inequality for λ gives

λ_U = χ²(C; 2r)/(2T).

Here the confidence equals C, because T varies continuously. If your plan had been to stop at the first failure, and it had come at the same T, the bound would have been 2.303/T = 2.99 × 10⁻⁵ per hour.

If nothing fails

This case belongs to the test with a fixed stop time. With r = 0 the condition is e^(−λ_U T) = 1 − C, so

λ_U = −ln(1 − C)/T.

That is 0.916/T at 60 percent and 2.303/T at 90 percent. Halving the tail would give −ln((1 − C)/2)/T, which is too high by (ln 2)/T at every C.

Where the halved tail does belong

Suppose you want a lower and an upper limit together, with total confidence C and the allowance split equally. The upper limit is then χ²((1 + C)/2; 2r + 2)/(2T), the number found in the wrong attempt. For r = 1 the lower limit is the rate at which one or more failures have probability (1 − C)/2:

1 − e^(−λ_L T) = (1 − C)/2, so λ_L = −ln((1 + C)/2)/T = 6.66 × 10⁻⁷ per hour.

The two-sided statement is that λ lies between 6.66 × 10⁻⁷ and 6.16 × 10⁻⁵ per hour. The one-sided statement, which you asked for, is that λ is at most 5.05 × 10⁻⁵ per hour. Both are made at 90 percent confidence.